# Seven EPR lines from a hole coupled equally to two gallium nuclei: a program that tests the result

```python
"""
Result under test: a spin-1/2 hole coupled equally to two like spin-3/2
nuclei gives seven EPR lines at B0 - A*M, M = -3..3, with intensities
4-|M|, i.e. 1:2:3:4:3:2:1, to first order in the hyperfine coupling.
B0 = h*nu/(g*muB); A = hyperfine splitting in field units (mT);
M = m1+m2 = sum of the nuclear projections.
Independent road: diagonalize the full 32-state Hamiltonian at each field
of a sweep and integrate the resulting absorption spectrum.
Energies are divided by h and held in MHz; fields are in mT.
"""
import numpy as np
from scipy import constants as const

# Rough model inputs, in the regime of trapped holes in gallium oxide
g_hole = 2.01
splitting = 1.3             # mT, lighter isotope
frequency = 9400.0          # MHz
temperature = 30.0          # K
moment_ratio = 1.3          # heavier / lighter Ga isotope, rounded
gn_light = 1.3              # nuclear g factor, rounded
share_light = 0.6           # natural fraction of lighter isotope, rounded
quadrupole = 10.0           # MHz, e^2 q Q / h
g_spread = 0.01
hop_barrier = 0.2           # eV
attempt_rate = 1e13         # 1/s

mu_b = const.physical_constants["Bohr magneton"][0]
mu_n = const.physical_constants["nuclear magneton"][0]
electron_rate = g_hole * mu_b / const.h * 1e-9      # MHz per mT
nuclear_unit = mu_n / const.h * 1e-9                # MHz per mT
thermal = const.k * temperature / const.h * 1e-6    # MHz
B0 = frequency / electron_rate
coupling = splitting * electron_rate


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m))


def embed(a, b, c):
    return np.kron(np.kron(a, b), c)


one2, one4 = np.eye(2), np.eye(4)
S = [embed(s, one4, one4) for s in spin_matrices(0.5)]
I1 = [embed(one2, i, one4) for i in spin_matrices(1.5)]
I2 = [embed(one2, one4, i) for i in spin_matrices(1.5)]
step = 0.02
fields = B0 + step * np.arange(-275, 276)
sigma = 0.05                # mT, narrow Gaussian used to read the lines


def swept_spectrum(A1, A2, gn1, gn2, cq=0.0, tilt=0.0):
    """Absorption at fixed frequency from exact levels at every field."""
    static = np.zeros((32, 32), dtype=complex)
    for A, nucleus in ((A1, I1), (A2, I2)):
        static += A * electron_rate * sum(s @ i for s, i in zip(S, nucleus))
        along = np.cos(tilt) * nucleus[2] + np.sin(tilt) * nucleus[0]
        static += cq / 12 * (3 * along @ along - 3.75 * np.eye(32))
    zeeman = (electron_rate * S[2]
              - nuclear_unit * (gn1 * I1[2] + gn2 * I2[2]))
    absorption = []
    for field in fields:
        energy, states = np.linalg.eigh((static + field * zeeman).real)
        strength = (states.T @ S[0].real @ states) ** 2
        population = np.exp(-energy / thermal)
        population /= population.sum()
        gap = energy[None, :] - energy[:, None]
        excess = population[:, None] - population[None, :]
        shape = np.exp(-0.5 * ((gap - frequency)
                               / (sigma * electron_rate)) ** 2)
        absorption.append((strength * excess * shape).sum())
    return np.array(absorption)


M_values = np.arange(-3, 4)
first_order_fields = B0 - splitting * M_values
counts = 4 - np.abs(M_values)


def read_lines(absorption):
    """Areas (whole spectrum = 16), centroids, fraction outside line windows."""
    areas, centres = [], []
    for position in first_order_fields:
        window = np.abs(fields - position) < splitting / 4
        part = absorption[window]
        areas.append(16 * part.sum() / absorption.sum())
        centres.append((fields[window] * part).sum() / part.sum())
    return np.array(areas), np.array(centres), 1 - sum(areas) / 16


def count_maxima(curve, threshold):
    middle = curve[1:-1]
    return int(np.sum((middle > curve[:-2]) & (middle >= curve[2:])
                      & (middle > threshold * curve.max())))


# Equal couplings: intensities, positions and second-order shifts
equal = swept_spectrum(splitting, splitting, gn_light, gn_light)
areas, centres, between = read_lines(equal)
assert count_maxima(equal, 0.05) == 7
assert np.allclose(areas, counts, atol=0.01)
assert abs(between) < 1e-3
assert np.allclose(centres, first_order_fields, atol=0.03)
second_unit = splitting ** 2 / (2 * B0)
mean_J2 = np.array([np.mean([J * (J + 1) for J in range(abs(M), 4)])
                    for M in M_values])
second_shift = -second_unit * (mean_J2 - M_values ** 2)
# Remaining error is third order in A/B0 plus grid error
assert np.allclose(centres - first_order_fields, second_shift, atol=1e-3)

# Unequal couplings of a mixed isotope pair
heavy_splitting = splitting * moment_ratio
mixed = swept_spectrum(splitting, heavy_splitting,
                       gn_light, gn_light * moment_ratio)
mixed_lines = count_maxima(mixed, 0.2)
assert mixed_lines == 16

# Axial quadrupole coupling: harmless along the field, not when tilted
quad = {}
for degrees in (0, 45, 90):
    quad[degrees] = read_lines(swept_spectrum(
        splitting, splitting, gn_light, gn_light,
        quadrupole, np.radians(degrees)))
assert np.allclose(quad[0][0], counts, atol=0.01)
assert np.allclose(quad[0][1], centres, atol=2e-3)
assert quad[45][2] > 0.02

# Natural mixture of isotope pairs, first-order sticks with Gaussian width
pair_shares = (share_light ** 2, 2 * share_light * (1 - share_light),
               (1 - share_light) ** 2)
pair_splittings = ((splitting, splitting), (splitting, heavy_splitting),
                   (heavy_splitting, heavy_splitting))
offsets = 0.01 * np.arange(-900, 901)


def broadened(pair, fwhm):
    width = fwhm / np.sqrt(8 * np.log(2))
    m = np.arange(-1.5, 2)
    sticks = [-pair[0] * m1 - pair[1] * m2 for m1 in m for m2 in m]
    return sum(np.exp(-0.5 * ((offsets - x) / width) ** 2) for x in sticks)


print("INPUTS (rough model values)")
print(f"g = {g_hole:.2f}; A = {splitting:.2f} mT")
print(f"microwave frequency = {frequency / 1000:.2f} GHz")
print(f"temperature = {temperature:.0f} K")
print(f"nuclear moment ratio, heavy/light isotope = {moment_ratio:.2f}")
print(f"share of light isotope = {share_light:.2f}")
print("RESULTS")
print(f"centre field B0 = {B0:.2f} mT")
print(f"coupling a/h = {coupling:.1f} MHz")
print(f"a/(h nu) = {coupling / frequency:.5f}")
print("M | first-order B (mT) | exact centroid (mT) | N(M) | exact area")
for M, b, c, n, area in zip(M_values, first_order_fields, centres,
                            counts, areas):
    print(f"{M:+d} | {b:.2f} | {c:.3f} | {n} | {area:.4f}")
print(f"share of central line = {100 * counts[3] / counts.sum():.2f} %")
print(f"share of each outer line = {100 * counts[0] / counts.sum():.2f} %")
print(f"distance between outer lines = {6 * splitting:.2f} mT")
print("NEGLECTED EFFECTS")
print(f"A^2/(2 B0) = {second_unit:.5f} mT")
print(f"largest second-order shift (J=3, M=0) = {12 * second_unit:.4f} mT")
print(f"lines of a mixed isotope pair = {mixed_lines}")
print(f"heavy-isotope splitting = {heavy_splitting:.2f} mT")
print("pair shares light-light, mixed, heavy-heavy = "
      + ", ".join(f"{100 * p:.0f} %" for p in pair_shares))
for fwhm in (0.2, 0.5, 0.8, 1.1):
    single = count_maxima(broadened(pair_splittings[0], fwhm), 0.01)
    natural = count_maxima(sum(p * broadened(pair, fwhm) for p, pair
                               in zip(pair_shares, pair_splittings)), 0.01)
    print(f"width (FWHM) {fwhm:.1f} mT: maxima, light-light pair = {single},"
          f" natural mixture = {natural}")
print(f"quadrupole coupling e^2qQ/h = {quadrupole:.0f} MHz")
for degrees, (quad_areas, _, extra) in quad.items():
    print(f"axis tilt {degrees} deg: areas "
          + " ".join(f"{x:.2f}" for x in quad_areas)
          + f"; outside line windows {100 * abs(extra):.1f} %")
print(f"centre shift for g change of {g_spread:.2f} = "
      f"{B0 * g_spread / g_hole:.2f} mT")
print(f"hyperfine energy range / kT = {3 * coupling / thermal:.1e}")
print(f"hop barrier = {hop_barrier:.1f} eV; "
      f"attempt rate = {attempt_rate:.0e} 1/s")
for T in (temperature, 300.0):
    rate = attempt_rate * np.exp(-hop_barrier * const.e / (const.k * T))
    print(f"hop rate at {T:.0f} K = {rate:.1e} 1/s")
print("checks complete")
```

It prints:

```
INPUTS (rough model values)
g = 2.01; A = 1.30 mT
microwave frequency = 9.40 GHz
temperature = 30 K
nuclear moment ratio, heavy/light isotope = 1.30
share of light isotope = 0.60
RESULTS
centre field B0 = 334.13 mT
coupling a/h = 36.6 MHz
a/(h nu) = 0.00389
M | first-order B (mT) | exact centroid (mT) | N(M) | exact area
-3 | 338.03 | 338.026 | 1 | 1.0000
-2 | 336.73 | 336.721 | 2 | 2.0000
-1 | 335.43 | 335.419 | 3 | 3.0000
+0 | 334.13 | 334.121 | 4 | 4.0000
+1 | 332.83 | 332.819 | 3 | 3.0000
+2 | 331.53 | 331.521 | 2 | 2.0000
+3 | 330.23 | 330.226 | 1 | 1.0000
share of central line = 25.00 %
share of each outer line = 6.25 %
distance between outer lines = 7.80 mT
NEGLECTED EFFECTS
A^2/(2 B0) = 0.00253 mT
largest second-order shift (J=3, M=0) = 0.0303 mT
lines of a mixed isotope pair = 16
heavy-isotope splitting = 1.69 mT
pair shares light-light, mixed, heavy-heavy = 36 %, 48 %, 16 %
width (FWHM) 0.2 mT: maxima, light-light pair = 7, natural mixture = 19
width (FWHM) 0.5 mT: maxima, light-light pair = 7, natural mixture = 11
width (FWHM) 0.8 mT: maxima, light-light pair = 7, natural mixture = 7
width (FWHM) 1.1 mT: maxima, light-light pair = 7, natural mixture = 5
quadrupole coupling e^2qQ/h = 10 MHz
axis tilt 0 deg: areas 1.00 2.00 3.00 4.00 3.00 2.00 1.00; outside line windows 0.0 %
axis tilt 45 deg: areas 0.88 1.78 2.67 3.58 2.68 1.80 0.89; outside line windows 10.7 %
axis tilt 90 deg: areas 0.97 2.00 3.00 3.97 3.00 1.98 0.97; outside line windows 0.7 %
centre shift for g change of 0.01 = 1.66 mT
hyperfine energy range / kT = 1.8e-04
hop barrier = 0.2 eV; attempt rate = 1e+13 1/s
hop rate at 30 K = 2.5e-21 1/s
hop rate at 300 K = 4.4e+09 1/s
checks complete
```
